# The surface-phonon resonance of a flat boundary between SiC and vacuum

## Problem

A half-space of silicon carbide fills $z<0$, and vacuum fills $z>0$. The crystal is described by three numbers: the transverse phonon wavenumber $T=797\ \mathrm{cm^{-1}}$, the longitudinal phonon wavenumber $L=970\ \mathrm{cm^{-1}}$ and the high-frequency relative permittivity $e=6.7$. At what wavenumber $W$ does the flat boundary carry a surface-phonon resonance? How far do retardation and damping move it?

Frequencies are given as wavenumbers, $w=\omega/(2\pi c)$, in $\mathrm{cm^{-1}}$. Fields vary as $\exp(-i\omega t)$, so an absorbing medium has a positive imaginary part of the permittivity.

The model is an isotropic, local crystal with one infrared-active phonon. It leaves out crystal anisotropy, free carriers, other phonons and any dependence of the permittivity on wavevector. Damping is neglected at first. The question is also posed in the electrostatic limit: the field varies along the surface over lengths much shorter than the vacuum wavelength, yet much longer than the lattice spacing.

## A first estimate by scaling

A longitudinal vibration is stiffer than a transverse one because its ionic polarization produces a macroscopic field that opposes the displacement. This raises the squared wavenumber from $T^2$ to $L^2$. The background permittivity $e$ screens the opposing field.

A surface vibration also has an opposing field, produced by the charge that the polarization leaves at the boundary. Part of its flux now passes through the vacuum. The field strengths on the two sides are comparable, so the electric displacement in vacuum is about $1/e$ of the background displacement in the crystal. The extra flux weakens the opposing field by a fraction of order $1/e$. The stiffening $L^2-T^2$ should therefore be reduced by the same fraction. With the unknown coefficient set to one,

$$
W_{\rm est}^2=L^2-\frac{L^2-T^2}{e}.
$$

The numbers are

$$
W_{\rm est}^2=940900-\frac{940900-635209}{6.7}\approx 895274\ \mathrm{cm^{-2}},
$$

so $W_{\rm est}\approx946.2\ \mathrm{cm^{-1}}$. The argument places the resonance in the upper part of the interval between $T$ and $L$, but it does not fix the coefficient.

## Exact solution of the electrostatic model

### The permittivity

Let $u$ be the relative displacement of the ions, $M$ their reduced mass, $Z$ their effective charge and $N$ the number of ion pairs per volume. In a macroscopic field $E$,

$$
M(\omega_T^2-\omega^2)u=ZE .
$$

Here $\omega_T=2\pi cT$ is the resonance frequency at zero macroscopic field; local-field effects are contained in $\omega_T$ and $Z$. The ionic polarization is $P=NZu$. In atomic units the displacement field is $D=eE+4\pi P$, where $e$ accounts for the electrons. Dividing $D$ by $E$ gives

$$
\varepsilon=e+\frac{4\pi NZ^2/M}{\omega_T^2-\omega^2}
=e+\frac{ST^2}{T^2-w^2},\qquad
S=\frac{4\pi NZ^2}{M\omega_T^2}.
$$

In the second form, numerator and denominator have been divided by $(2\pi c)^2$.

A bulk longitudinal wave has $\mathbf E$ parallel to its wavevector. Then $\nabla\cdot\mathbf D=0$ with $\mathbf E\ne0$ requires $\varepsilon(L)=0$:

$$
e+\frac{ST^2}{T^2-L^2}=0
\quad\Longrightarrow\quad ST^2=e(L^2-T^2).
$$

For the given data $S=3.224$. Substitution and a common denominator yield

$$
\varepsilon(w)=e\,\frac{(T^2-w^2)+(L^2-T^2)}{T^2-w^2}
=e\,\frac{L^2-w^2}{T^2-w^2}. \tag{1}
$$

At $w=0$ this gives the static permittivity $eL^2/T^2=9.92$.

### The condition at the boundary

In the electrostatic limit $\mathbf E=-\nabla\phi$. Away from the boundary, and for finite nonzero $\varepsilon$, the condition $\nabla\cdot\mathbf D=0$ becomes $\nabla^2\phi=0$. A potential bound to the surface is

$$
\phi=\phi_0\,e^{iqx-q|z|},\qquad q>0.
$$

Two derivatives in $x$ give $-q^2\phi$, and two in $z$ give $+q^2\phi$ on either side, so Laplace's equation holds. The potential is continuous at $z=0$, which makes the tangential electric field continuous.

The normal displacement is $D_z=-\varepsilon\,\partial_z\phi$. Leaving out the common factor $e^{iqx}$, it is $+q\phi_0$ just above the boundary and $-\varepsilon q\phi_0$ just below. There is no free surface charge, so the two values are equal:

$$
q\phi_0=-\varepsilon q\phi_0
\quad\Longrightarrow\quad \varepsilon(w)=-1. \tag{2}
$$

The wavevector cancels because electrostatics and a local permittivity provide no length with which $q$ could be compared.

### The resonance wavenumber

Insert (1) into (2) and multiply by $T^2-w^2$:

$$
e(L^2-w^2)=-(T^2-w^2)=w^2-T^2 .
$$

Collecting the terms in $w^2$ gives

$$
\boxed{W^2=\frac{eL^2+T^2}{e+1}} \tag{3}
$$

and therefore

$$
W^2=\frac{6.7\times940900+635209}{7.7}
=\frac{6939239}{7.7}=901199.9\ \mathrm{cm^{-2}},
$$

$$
W=949.3\ \mathrm{cm^{-1}}.
$$

This corresponds to $0.004325$ hartree, or $117.7$ meV, and to a vacuum wavelength of $10.53$ micrometres.

The permittivity itself shows the crossing: it is $-1.017$ at $949\ \mathrm{cm^{-1}}$ and $-0.963$ at $950\ \mathrm{cm^{-1}}$.

The last digit of $949.3$ is meaningful for the stated inputs taken as exact. If they are rounded values, differentiating (3) shows what that implies:

$$
\frac{\partial W}{\partial L}=\frac{eL}{(e+1)W}\approx0.89,\qquad
\frac{\partial W}{\partial T}=\frac{T}{(e+1)W}\approx0.11,
$$

$$
\frac{\partial W}{\partial e}=\frac{L^2-T^2}{2W(e+1)^2}\approx2.7\ \mathrm{cm^{-1}}.
$$

Rounding errors of up to $0.5\ \mathrm{cm^{-1}}$ in $L$ and $T$, and $0.05$ in $e$, can add up to about $0.6\ \mathrm{cm^{-1}}$ in $W$. The result of this model is then best quoted as $949\ \mathrm{cm^{-1}}$. That margin covers only the rounding of the inputs. The common hexagonal polytypes 4H and 6H are uniaxial. With the $c$ axis normal to the surface, the potential in the crystal decays as $\exp(qz\sqrt{\varepsilon_\perp/\varepsilon_\parallel})$, and condition (2) becomes $\varepsilon_\perp\varepsilon_\parallel=1$ with both components negative. The phonons polarized along $c$ lie several $\mathrm{cm^{-1}}$ lower, so the resonance of such a crystal lies a few $\mathrm{cm^{-1}}$ below the isotropic value.

### Why there is one surface mode

Differentiating (1) with respect to $w^2$ gives

$$
\frac{d\varepsilon}{d(w^2)}
=e\,\frac{-(T^2-w^2)+(L^2-w^2)}{(T^2-w^2)^2}
=\frac{e(L^2-T^2)}{(T^2-w^2)^2}>0 .
$$

Between $T$ and $L$ the permittivity rises steadily from $-\infty$ to zero and passes $-1$ once. Below $T$ and above $L$ it is positive. Equation (2) therefore has one positive solution.

A numerical calculation can test this without assuming the exponential potential in $z$. Multiply $\nabla\cdot(\varepsilon\nabla\phi)=0$ by a trial function and integrate by parts, with $\phi=0$ at distant ends. On a mesh, the integrals of products of gradients over the two regions form matrices $A_s$ for SiC and $A_v$ for vacuum, and the equation reads $(\varepsilon A_s+A_v)\phi=0$. Multiplying by $T^2-w^2$ and using (1),

$$
(eL^2A_s+T^2A_v)\phi=w^2(eA_s+A_v)\phi .
$$

This is a linear eigenproblem for $w^2$. The calculation has 799 free mesh points: 499 inside SiC, 299 inside vacuum and one on the boundary. It finds 499 eigenvalues at $L$, 299 at $T$ and one between them, at $949.315\ \mathrm{cm^{-1}}$. The eigenvalues at $L$ are longitudinal bulk vibrations. Those at $T$ belong to potentials confined to the vacuum; they enter through the multiplication by $T^2-w^2$, which vanishes there, and are not modes of the original equation.

## Comparison of the estimate with the solution

Subtracting (3) from $L^2$ puts the solution in the form of the estimate:

$$
L^2-W^2=\frac{(e+1)L^2-eL^2-T^2}{e+1}=\frac{L^2-T^2}{e+1}.
$$

The scaling argument had $1/e$ where the solution has $1/(e+1)$. It overestimates the drop in squared wavenumber by the factor $(e+1)/e=1.15$. In wavenumber, the drop below $L$ is $23.8\ \mathrm{cm^{-1}}$ in the estimate and $20.7\ \mathrm{cm^{-1}}$ in the solution. The estimated resonance lies $3.1\ \mathrm{cm^{-1}}$ too low, an error of $0.3\%$ relative to $W$.

The missing one can be traced to the opposing field. Just below the surface $E_z=-q\phi_0$, and just above it $E_z=+q\phi_0$. Continuity of $D_z$, with the ionic polarization written separately, gives

$$
-eq\phi_0+4\pi P_z=q\phi_0
\quad\Longrightarrow\quad
E_z=-\frac{4\pi P_z}{e+1}\quad\text{in SiC}.
$$

In a bulk longitudinal wave $D=0$, hence $E=-4\pi P/e$. The ratio of the two opposing fields is $e/(e+1)=1-1/(e+1)$. The estimate found the right mechanism and the leading term for large $e$, but counted the vacuum flux relative to the crystal's background flux instead of the total.

The limits agree with this picture. For $e\to\infty$ at fixed $L$ and $T$, the vacuum takes a negligible share of the flux and $W\to L$. For $e=1$, both sides share it equally and $W^2=(L^2+T^2)/2$. The scaling estimate fails there, since it gives $W_{\rm est}=T$.

A second case follows from the same boundary condition. If a lossless medium of constant permittivity $h>0$ replaces the vacuum, the displacement above the surface is $hq\phi_0$. The condition becomes $\varepsilon=-h$, or $e(L^2-w^2)=h(w^2-T^2)$, so that

$$
W_h^2=\frac{eL^2+hT^2}{e+h}.
$$

A larger $h$ draws more flux out of the crystal, weakens the opposing field and moves the resonance towards $T$. The answer found above is thus specific to vacuum. The shape of the surface can matter as well. For the dipole mode of a small sphere, the potential varies as $r\cos\theta$ inside and as $\cos\theta/r^2$ outside, and continuity of the normal displacement requires $\varepsilon=-2$ instead of $-1$.

## The shift caused by retardation

At finite wavevector the mode is a surface phonon polariton. Let $Q=q/(2\pi)$ be its in-plane wavenumber. For magnetic field $H_y$ along the surface, the wave equation gives the decay constants, also divided by $2\pi$,

$$
k_v=\sqrt{Q^2-w^2},\qquad k_m=\sqrt{Q^2-\varepsilon w^2}.
$$

Both are positive for a bound mode. $H_y$ is continuous, and so is $E_x$, which is proportional to $\varepsilon^{-1}\partial_zH_y$. The derivative brings $-k_v$ above the surface and $+k_m$ below, so $-k_v=k_m/\varepsilon$, or

$$
\varepsilon k_v+k_m=0 .
$$

This requires $\varepsilon<0$. Squaring $\varepsilon k_v=-k_m$ gives $\varepsilon^2(Q^2-w^2)=Q^2-\varepsilon w^2$, which rearranges to

$$
Q^2(\varepsilon-1)(\varepsilon+1)=w^2\varepsilon(\varepsilon-1).
$$

Since $\varepsilon\ne1$, the common factor can be divided out. Then $Q^2(\varepsilon+1)=w^2\varepsilon$, and solving for $\varepsilon$,

$$
\varepsilon(w)=-\frac{Q^2}{Q^2-w^2}=-1-\frac{w^2}{Q^2-w^2}. \tag{4}
$$

A bound mode has $Q>w$, so $\varepsilon<-1$. The permittivity is negative only for $w>T$, so a bound mode also needs $Q>T$. Because $\varepsilon$ rises with $w$ between $T$ and $L$, the mode lies below $W$ at every such finite $Q$ and approaches it as $Q\to\infty$. A propagating plane wave in vacuum has an in-plane wavenumber no larger than $w$. It cannot excite this mode on a perfectly flat surface; a source with a near field can supply the larger $Q$.

For $Q\gg W$, the right side of (4) is $-1-W^2/Q^2$ to leading order. On the left, $\varepsilon(w)\approx-1+\varepsilon'(W)(w-W)$. Equating the two,

$$
w\approx W-\frac{W^2}{Q^2\varepsilon'(W)} .
$$

The slope follows from the logarithmic derivative of (1), multiplied by $\varepsilon(W)=-1$:

$$
\varepsilon'(W)=\frac{2W}{L^2-W^2}+\frac{2W}{W^2-T^2}=0.05496\ \mathrm{cm}.
$$

At $Q=10W$ the predicted lowering is $1/(100\times0.05496)=0.182\ \mathrm{cm^{-1}}$, while the full condition gives $0.183\ \mathrm{cm^{-1}}$. At $Q=3W$ the law gives $2.02$ and the full condition $2.23\ \mathrm{cm^{-1}}$; the leading term is then $9\%$ too small relative to the full shift. The electrostatic value is good to about $0.2\ \mathrm{cm^{-1}}$ once the period along the surface, $1/Q$, is a tenth of the vacuum wavelength, here about one micrometre.

## The resonance with damping

To see the mode as a resonance, let a source above the surface produce the potential $e^{iqx+qz}$. The total potential is $e^{iqx}(e^{qz}-re^{-qz})$ in the vacuum below the source and $t\,e^{iqx+qz}$ in SiC. Continuity of $\phi$ and $D_z$ gives

$$
1-r=t,\qquad 1+r=\varepsilon t
\quad\Longrightarrow\quad
r=\frac{\varepsilon-1}{\varepsilon+1},\quad t=\frac{2}{\varepsilon+1}.
$$

Since $r=1-2/(\varepsilon+1)$,

$$
\operatorname{Im}r=\frac{2\operatorname{Im}\varepsilon}{|\varepsilon+1|^2}
=\tfrac12|t|^2\operatorname{Im}\varepsilon .
$$

The power absorbed in the crystal is proportional to $w|t|^2\operatorname{Im}\varepsilon$, hence to $w\operatorname{Im}r$. Over a narrow line the factor $w$ is nearly constant, so $\operatorname{Im}r$ shows the height and width of the absorption line. The factor matters only for the very small shift of the maximum, discussed below.

A friction term in the ionic equation of motion replaces $T^2-w^2$ by $D_g=T^2-w^2-igw$, so $\varepsilon=e+e(L^2-T^2)/D_g$. From (3), $e(L^2-T^2)=(e+1)(W^2-T^2)$. Therefore

$$
\varepsilon+1=(e+1)\frac{D_g+W^2-T^2}{D_g}=(e+1)\frac{R}{D_g},
\qquad R=W^2-w^2-igw .
$$

With $D_g=R-(W^2-T^2)$,

$$
r=1-\frac{2D_g}{(e+1)R}
=\frac{e-1}{e+1}+\frac{2(W^2-T^2)}{(e+1)(W^2-w^2-igw)} .
$$

The response is a constant plus one damped oscillator of natural wavenumber $W$. Its imaginary part is

$$
\operatorname{Im}r=\frac{2(W^2-T^2)}{e+1}\,
\frac{gw}{(W^2-w^2)^2+g^2w^2}.
$$

The maximum lies where the reciprocal of the last fraction, $(W^2-w^2)^2/(gw)+gw$, is least. Put $w=W+d$ with $|d|\ll W$. The reciprocal is then approximately $4Wd^2/g+gW+gd$. Setting its derivative $8Wd/g+g$ to zero gives

$$
d=-\frac{g^2}{8W}.
$$

This is the shift of the maximum of $\operatorname{Im}r$. The absorbed power carries the additional factor $w$. For a source potential of fixed amplitude it is proportional to

$$
w\operatorname{Im}r\ \propto\ \frac{g}{(W^2-w^2)^2/w^2+g^2},
$$

which is greatest exactly at $w=W$. In this model damping therefore leaves the absorption maximum in place, although it moves the maximum of $\operatorname{Im}r$. It also slows the free oscillation that remains when the source is switched off: $R=0$ gives $w=\sqrt{W^2-g^2/4}-ig/2$, whose real part is about $W-g^2/(8W)$.

To leading order in $g/W$, the height of $\operatorname{Im}r$ is $2(W^2-T^2)/[(e+1)gW]$. Half of it is reached where $|W^2-w^2|=gw$, or $|w-W|\approx g/2$, so the full width is $g$.

Take $g=5\ \mathrm{cm^{-1}}$, a round value chosen for illustration. The shift of the maximum of $\operatorname{Im}r$ is $-25/(8\times949.3)=-0.0033\ \mathrm{cm^{-1}}$, and the height is

$$
\frac{2\times(901199.9-635209)}{7.7\times5\times949.3}=14.6 .
$$

A direct search on $\operatorname{Im}r$ gives the same shift and height, with a full width of $5.00\ \mathrm{cm^{-1}}$. Weak damping thus broadens the line far more than it moves it. For this $g$, the $3.1\ \mathrm{cm^{-1}}$ error of the scaling estimate is about six tenths of the linewidth: the estimate lands on the flank of the resonance, and within this model the exact coefficient is needed to find its centre. In a real crystal the omitted effects can be as large as that error. Anisotropy is one. Free carriers are another: they add about $-w_p^2/w^2$ to $\varepsilon$, where $w_p$ is the unscreened plasma wavenumber, and so raise the resonance by about $w_p^2/[W^2\varepsilon'(W)]$. For an effective mass of $0.35$ electron masses and $10^{18}$ carriers per $\mathrm{cm^3}$, $w_p\approx506\ \mathrm{cm^{-1}}$ and the rise is about $5\ \mathrm{cm^{-1}}$. It is proportional to the density, so the numbers above apply to crystals with well under $10^{17}$ carriers per $\mathrm{cm^3}$. The numerical output gives the values to more digits.

## Computed values

```
transverse phonon T = 797 cm^-1
longitudinal phonon L = 970 cm^-1
high-frequency permittivity e = 6.7
oscillator strength S = 3.2243
static permittivity = 9.9243
T^2 = 635209 cm^-2
L^2 = 940900 cm^-2
e L^2 + T^2 = 6939239 cm^-2
W^2 = 901199.9 cm^-2
W from formula = 949.3155 cm^-1
W from root search = 949.3155 cm^-1
permittivity at 940 cm^-1 = -1.5456
permittivity at 949 cm^-1 = -1.0174
permittivity at 950 cm^-1 = -0.9625
W from finite elements = 949.3147 cm^-1
finite-element modes, total = 799
finite-element modes at T = 299
finite-element modes at L = 499
finite-element surface modes = 1
slope of permittivity at W = 0.054962 cm
retarded mode at Q = 3 W: 947.0865 cm^-1
  lowering, computed = 2.22896 cm^-1
  lowering, large-Q law = 2.02159 cm^-1
retarded mode at Q = 10 W: 949.1320 cm^-1
  lowering, computed = 0.18349 cm^-1
  lowering, large-Q law = 0.18194 cm^-1
retarded mode at Q = 30 W: 949.2952 cm^-1
  lowering, computed = 0.02023 cm^-1
  lowering, large-Q law = 0.02022 cm^-1
chosen damping g = 5.0 cm^-1
peak of Im r = 949.3122 cm^-1
peak shift, computed = -0.00329 cm^-1
peak shift, weak-damping law = -0.00329 cm^-1
full width at half maximum = 5.0000 cm^-1
peak height of Im r, computed = 14.5555
peak height of Im r, law = 14.5554
W as energy = 0.0043254 hartree
W as energy = 117.700 meV
vacuum wavelength at W = 10.5339 micrometre
```
